# Avrami Broadening of Switching Times in Disordered Ferroelectric Capacitors

## 1. What scaling fixes

Let a region of a ferroelectric capacitor switch under a constant field, applied at \(t=0\), by the Avrami law

\[
p(t)=1-\exp\!\left[-\left(\frac{t}{\tau}\right)^{n}\right],\qquad n>0, \tag{1}
\]

where \(p\) is the switched fraction of the region, \(\tau\) its characteristic time and \(n\) the Avrami exponent. Time enters only through

\[
u=\left(\frac{t}{\tau}\right)^{n},\qquad\text{so that}\qquad \ln t=\ln\tau+\frac1n\ln u . \tag{2}
\]

Logarithms of times are natural and refer to a fixed unit of time; another unit shifts them all by one constant and leaves their variance unchanged. In terms of \(u\) the law is \(1-e^{-u}\), which contains neither \(\tau\) nor \(n\). The spread of \(\ln t\) within a region is therefore a universal spread, that of \(\ln u\), compressed by the factor \(1/n\). Its variance must have the form \(c/n^2\), with \(c\) a pure number. It remains to show that this variance adds to that of the disorder, and that \(c=\pi^2/6\).

## 2. Whose switching time?

Region \(i\) carries a share \(w_i\) of the switchable polarization, with \(\sum_i w_i=1\), and has its own time \(\tau_i\). The exponent \(n\) is for now the same in all regions, and every region switches completely. The capacitor as a whole switches as

\[
P(t)=\sum_i w_i\left\{1-\exp\!\left[-\left(\frac{t}{\tau_i}\right)^{n}\right]\right\}. \tag{3}
\]

This function rises from 0 to 1 and can be read as a distribution function: \(P(t)\) is the probability that a randomly chosen element of polarization has switched by time \(t\). The switching times in question are those of elements of polarization. If each region were instead given one time, say the time \(\tau_i(\ln 2)^{1/n}\) at which half of it has switched, the logarithms of these times would differ from \(\ln\tau_i\) by a constant. Their variance would be that of \(\ln\tau\) alone, with nothing added.

A simple case shows where the spread within a region comes from. Let a wide, thin region contain nuclei placed at random with density \(\rho\) per area, present from the start, from which circular domains grow with wall speed \(v\). A point is still unswitched at time \(t\) if no nucleus lies within the distance \(vt\). For random (Poisson) placing this has probability \(\exp(-\pi\rho v^2t^2)\), which is equation (1) with \(n=2\) and \(\tau=1/(v\sqrt{\pi\rho})\). Points near a nucleus switch early and points far from every nucleus switch late, even in a region without any disorder in \(\rho\) or \(v\). The region must hold many nuclei for its switched fraction to follow this probability closely.

## 3. The two variances add

Choose a region with probability \(w_i\), then an element within it. By equation (1), the element is unswitched at time \(t\) with probability \(e^{-u}\). Hence \(u\) is a random variable with density

\[
f(u)=e^{-u},\qquad u>0, \tag{4}
\]

whichever region was chosen. This makes \(u\) independent of \(\tau\). Write angle brackets for averages over elements, and set \(a=\ln\tau\) and \(y=\ln u\). Equation (2) gives

\[
\ln t-\langle\ln t\rangle=(a-\langle a\rangle)+\frac1n\,(y-\langle y\rangle). \tag{5}
\]

Squaring and averaging,

\[
\mathrm{Var}(\ln t)=\mathrm{Var}(a)+\frac2n\big\langle(a-\langle a\rangle)(y-\langle y\rangle)\big\rangle+\frac1{n^2}\mathrm{Var}(y). \tag{6}
\]

Because \(a\) and \(y\) are independent, the middle average is the product \(\langle a-\langle a\rangle\rangle\langle y-\langle y\rangle\rangle=0\). Therefore

\[
\mathrm{Var}(\ln t)=\mathrm{Var}(\ln\tau)+\frac{\mathrm{Var}(\ln u)}{n^2}. \tag{7}
\]

The disorder need not be Gaussian, but its variance must be finite. The variance of \(\ln u\) is finite, since \((\ln u)^2e^{-u}\) is integrable both at \(u\to0\) and at \(u\to\infty\).

## 4. The constant

Take two independent variables \(u_1,u_2\) with the density (4), and let \(r=\ln u_1-\ln u_2\). Variances of independent variables add, also for a difference, so

\[
\mathrm{Var}(r)=2\,\mathrm{Var}(\ln u). \tag{8}
\]

The distribution of \(r\) is elementary. The condition \(\ln(u_1/u_2)<r\) means \(u_1<e^{r}u_2\), which for given \(u_2\) has probability \(1-\exp(-e^{r}u_2)\). Averaging over \(u_2\),

\[
F(r)=\int_0^\infty e^{-u_2}\left[1-e^{-e^{r}u_2}\right]du_2
=1-\frac1{1+e^{r}}=\frac1{1+e^{-r}}. \tag{9}
\]

The density is the derivative,

\[
F'(r)=\frac{e^{-r}}{(1+e^{-r})^2}. \tag{10}
\]

Multiplying numerator and denominator by \(e^{2r}\) turns this into \(e^{r}/(1+e^{r})^2\), so the density is even in \(r\). The mean of \(r\) is thus zero, and its variance is twice the integral of \(r^2F'(r)\) over positive \(r\).

For \(r>0\) the number \(q=e^{-r}\) is below 1, and differentiating the geometric series for \(1/(1+q)\) gives \(q/(1+q)^2=\sum_{k\ge1}(-1)^{k+1}k\,q^k\). With \(\int_0^\infty r^2e^{-kr}dr=2/k^3\),

\[
\mathrm{Var}(r)=2\sum_{k=1}^{\infty}(-1)^{k+1}k\,\frac{2}{k^3}
=4\sum_{k=1}^{\infty}\frac{(-1)^{k+1}}{k^2}. \tag{11}
\]

Sum and integral may be exchanged because the integrals of the absolute values, \(2/k^2\), have a finite sum.

The remaining sum follows from the Fourier series of \(x^2\) on \(-\pi\le x\le\pi\). The mean of \(x^2\) is \(\pi^2/3\). The coefficient of \(\cos kx\) is found by two integrations by parts:

\[
\frac2\pi\int_0^\pi x^2\cos kx\,dx=-\frac{4}{\pi k}\int_0^\pi x\sin kx\,dx
=\frac{4(-1)^k}{k^2}. \tag{12}
\]

The first boundary term vanishes because \(\sin k\pi=0\), and the last integral equals \(-\pi(-1)^k/k\). The periodic continuation of \(x^2\) is continuous and piecewise smooth, so the series converges to the function at \(x=0\):

\[
0=\frac{\pi^2}{3}+4\sum_{k=1}^\infty\frac{(-1)^k}{k^2}
\quad\Longrightarrow\quad 4\sum_{k=1}^\infty\frac{(-1)^{k+1}}{k^2}=\frac{\pi^2}{3}. \tag{13}
\]

Equations (11) and (13) give \(\mathrm{Var}(r)=\pi^2/3\). Equation (8) then gives \(\mathrm{Var}(\ln u)=\pi^2/6\), and equation (7) becomes

\[
\boxed{\;\mathrm{Var}(\ln t)=\mathrm{Var}(\ln\tau)+\frac{\pi^2}{6n^2}\;} \tag{14}
\]

For base-10 logarithms, both sides are divided by \((\ln10)^2\).

The added variance is 1.645 for \(n=1\), 0.411 for \(n=2\) and 0.183 for \(n=3\). As \(n\to\infty\), each region switches abruptly at \(t=\tau_i\) and only the disorder remains.

The case \(n=1\) has a second physical reading. Suppose that a region is so small that one nucleation event switches all of it at once, and that this event has a constant rate \(1/\tau_i\). A single region then jumps at a random time instead of following equation (1). Averaged over many such regions, however, the unswitched share is \(e^{-t/\tau_i}\), and equation (14) holds with \(n=1\). The chance in the waiting time then contributes 1.645, even if all regions have the same rate.

## 5. When the exponent varies

Let region \(i\) have its own exponent \(n_i\). Define \(\gamma=-\int_0^\infty e^{-u}\ln u\,du\), which is Euler's constant, about 0.577. Within region \(i\), equation (2) gives \(\ln t\) the mean \(m_i\) and the variance \(s_i^2\),

\[
m_i=\ln\tau_i-\frac{\gamma}{n_i},\qquad s_i^2=\frac{\pi^2}{6n_i^2}. \tag{15}
\]

Let \(m=\sum_iw_im_i\). An element of region \(i\) deviates from \(m\) by \((\ln t-m_i)+(m_i-m)\). The first part averages to zero within the region, so the mean square deviation there is \(s_i^2+(m_i-m)^2\). Summing over regions with weights \(w_i\),

\[
\mathrm{Var}(\ln t)=\mathrm{Var}\!\left(\ln\tau-\frac{\gamma}{n}\right)+\frac{\pi^2}{6}\left\langle\frac1{n^2}\right\rangle. \tag{16}
\]

Expanding the first term,

\[
\mathrm{Var}\!\left(\ln\tau-\frac{\gamma}{n}\right)=\mathrm{Var}(\ln\tau)-2\gamma\,\mathrm{Cov}\!\left(\ln\tau,\frac1n\right)+\gamma^2\,\mathrm{Var}\!\left(\frac1n\right). \tag{17}
\]

If slow regions have larger exponents, the covariance is negative and the total variance grows. Take two groups of equal weight with \(\ln\tau=-0.4,\;0.6\) and \(n=1.5,\;2.5\). The simple sum \(\mathrm{Var}(\ln\tau)+(\pi^2/6)\langle1/n^2\rangle\) is 0.747, whereas the full variance is 0.830.

## 6. Reading a measured curve

The variance can be found without differentiating noisy data. Let \(x=\ln t\), and let the record run from \(x_a\) to \(x_b\), with \(P=0\) at the start and \(P=1\) at the end. Integration by parts gives

\[
\langle x\rangle=\int_{x_a}^{x_b}x\frac{dP}{dx}dx=x_b-\int_{x_a}^{x_b}P\,dx,\qquad
\langle x^2\rangle=x_b^2-2\int_{x_a}^{x_b}xP\,dx. \tag{18}
\]

The total variance is \(V=\langle x^2\rangle-\langle x\rangle^2\). The result is sensitive to the level taken as \(P=1\). If that level is too high by a small fraction \(\delta\), a weight \(\delta\) is placed at \(x_b\), and \(V\) changes by about \(\delta\,(x_b-\langle x\rangle)^2\). For the film of section 7 and a record ending at 10,000 ns, an error of 1 % moves \(V\) from 0.66 to 0.85, or to 0.46 for the opposite sign; a longer record makes the error larger. If \(n\) is known and common to all regions, equation (14) gives the disorder:

\[
\mathrm{Var}(\ln\tau)=V-\frac{\pi^2}{6n^2}. \tag{19}
\]

Since the left side cannot be negative,

\[
n\ge\frac{\pi}{\sqrt{6V}}. \tag{20}
\]

A sample without disorder, whose exponent equals this bound, has the same \(V\) as a disordered sample with a larger exponent. The variance alone therefore cannot separate the two sources of width. The bound holds for the variance of the complete curve. A record that misses the early tail gives too small a \(V\): a sample without disorder, with \(n=2\) and \(\tau=148\) ns, recorded from 10 ns to 10,000 ns and rescaled to rise from 0 to 1, gives \(V=0.37\) and a bound of 2.10, above the true exponent.

The method fails if \(\ln\tau\) has a Lorentzian distribution. For half-width \(b\), the second moment about the centre, taken up to a cutoff \(L\), is

\[
\frac{b}{\pi}\int_{-L}^{L}\frac{x^2\,dx}{x^2+b^2}=\frac{2b}{\pi}\left(L-b\arctan\frac Lb\right), \tag{21}
\]

which grows without limit. Any variance then found from a record is set partly by the length of the record.

## 7. A barium titanate film

Consider a polycrystalline BaTiO3 film capacitor with round parameters: thickness 1000 nm, voltage 20 V and remanent polarization \(P_r=10\) uC/cm2. The field is \(E=20\ \mathrm V/1000\ \mathrm{nm}=0.20\) MV/cm. Let the regions follow the Merz law

\[
\tau=\tau_0\exp\!\left(\frac{E_a}{E}\right),\qquad \ln\tau=\ln\tau_0+\frac{E_a}{E}, \tag{22}
\]

with \(\tau_0=1\) ns and an activation field \(E_a\) that is Gaussian between regions, with mean 1.0 MV/cm and relative spread 10 %. The mean of \(E_a/E\) is 5, so the geometric mean of \(\tau\) is \(e^5\) ns, or 148 ns. The standard deviation of \(\ln\tau\) is \(\sigma=0.10\times5=0.50\).

For \(n=2\), equation (14) gives

\[
\mathrm{Var}(\ln t)=0.250+0.411=0.661. \tag{23}
\]

The standard deviation is 0.81, or 0.35 decades. The Avrami spread supplies 62 % of the variance. If the whole width were assigned to disorder, \(\sigma\) would be overestimated by a factor of 1.63, and the spread of activation fields would be put at 16 % instead of 10 %. The bound (20) is \(n\ge1.58\). By equation (15), the geometric mean switching time is \(148\,e^{-\gamma/2}=111\) ns, shorter than that of \(\tau\).

### Effects left out

**Time window.** Let the record run from 10 ns to 10,000 ns and be rescaled to rise from 0 to 1. Equation (18), integrated numerically on the model curve, then gives a variance of 0.60 instead of 0.66, although only 0.74 % of the polarization switches before the window opens. These early elements lie at least \(\ln(111/10)=2.4\) below the mean. They contribute at least \(0.0074\times2.4^2\approx0.04\) to the full variance, which accounts for most of the loss. Equation (19) would now give \(\sigma=\sqrt{0.6005-0.4112}=0.44\) instead of 0.50.

**Electrode screening.** Describe imperfect screening by an effective length \(\lambda\) per electrode, such that a polarization \(P_f\) produces a voltage \(\lambda P_f/\varepsilon_0\) at each. Reversal changes \(P_f\) by \(2P_r\), so for two electrodes with \(\lambda=0.01\) nm, a rough value, the internal voltage changes by

\[
\Delta V=\frac{2P_r\,(2\lambda)}{\varepsilon_0}=0.45\ \mathrm V, \tag{24}
\]

or 2.3 % of the applied voltage. The depolarizing field opposes the polarization. It therefore aids the applied field before reversal and opposes it afterwards.

With fixed nuclei, as in section 2, a domain has radius \(\int v\,dt\), and \((t/\tau)^2\) becomes \((\int dt/\tau)^2\). The calculation lets \(\tau\) follow the instantaneous field through equation (22). The field falls linearly with the switched fraction of the whole film, by 2.3 % in total about its mean of 0.20 MV/cm. Stepping this model forward in \(\ln t\) gives a variance of 0.69, an increase of about 5 %. This mean-field picture assumes that every wall feels the polarization averaged over the film, which at mid-depth holds only for domains narrower than the film is thick. Under wider domains the depolarizing field follows the local polarization, and at a wall the contributions of the two sides nearly cancel. For stripe domains of period 10 um, the field at a wall changes by about 0.01 % between 10 % and 90 % switched, against 1.8 % in the mean-field model. For such domains the increase in variance from this cause is far smaller than 5 %.

**Circuit.** For a capacitor 20 um on a side with relative permittivity 500, a series resistance of 50 ohm gives a charging time of 0.09 ns, far below 111 ns. The steepest part of the model curve gives a peak switching current of 0.43 mA and a voltage drop of about 22 mV, which shifts \(\ln\tau\) by about 0.005.

**Heat and temperature.** The switching work per volume is \(2P_rE=4\) J/cm3. With a heat capacity of 3 J/(cm3 K) and no heat loss, the film warms by 1.3 K. For a fixed energy barrier, \(E_a\propto1/T\), and \(\ln\tau\) falls by about 0.02 from its value at 300 K. At an operating temperature of 350 K and the same field, \(\sigma\) shrinks by the factor \(300/350\), and the total variance becomes 0.59. The Avrami part stays at 0.41 because \(n\) is held fixed. A fixed barrier is a poor assumption for BaTiO3 at 350 K, about 50 K below its Curie point. A Landau estimate puts the domain wall energy there at roughly 0.6 of its value at 300 K; a barrier proportional to it would give a total variance near 0.48.

**Leakage and breakdown.** A leakage current of \(10^{-5}\) A/cm2 over 10,000 ns carries \(5\times10^{-6}\) of the switched charge. The applied field is 0.2 of a rough breakdown field of 1 MV/cm.

### Beside real films

The parameters are rough values for BaTiO3 films, whose activation fields and polarizations depend strongly on preparation. A thickness of 1000 nm is large for a memory capacitor, and it matters: at fixed field and fixed \(\lambda\), the relative field change \(\Delta V/(Ed)\) varies as the inverse of the thickness \(d\). At 100 nm it would be about 23 %, and a constant internal field would no longer be a fair assumption. Ferroelectric hafnia films, with thicknesses near 10 nm, need this question settled before equation (14) is applied.

Real polycrystalline films can also break the assumption of a common exponent. If half of the polarization has \(n=1.5\) and half \(n=2.5\), independently of \(\tau\), the example's variance rises from 0.66 to 0.75. Equation (19) with \(n=2\) would then return \(\sigma=\sqrt{0.753-0.411}=0.58\) instead of 0.50. Grain boundaries that stop domain growth change the Avrami law itself; that effect lies outside this model. Its size for fixed nuclei in a square grain whose edges stop growth: the added variance is about 0.47 with 20 nuclei per grain on average and about 0.44 with 100, instead of 0.41.
